# Film thickness from one ellipsometric pair by a quadratic phase-factor equation: test program

```python
"""Thickness of a transparent film from one ellipsometric pair (Psi, Delta).

Result under test: rho = tan(Psi) exp(i Delta) = r_p/r_s makes the phase factor
X = exp(-4 pi i q1 d / wavelength) a root of A X^2 + B X + C = 0, where
A = b g (rho a - c), B = rho (g + a b c) - (b + a c g), C = rho c - a.
a, b: p reflection coefficients of ambient/film and film/substrate;
c, g: the same for s; q1 = sqrt(n1^2 - sin^2 angle); d: thickness.
A real thickness has |X| = 1. Time factor exp(+i omega t), index n - i k.
The independent reference propagates Maxwell's equations by matrix exponentials.
Lengths are in nm and angles in degrees unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

WAVELENGTH = 632.8
N_FILM = 1.40
N_SUB = 3.90 - 0.02j
ANGLE = 70.0
D_TRUE = 120.0


def maxwell_rho(angle, layers, n_sub):
    """Layers from top to bottom: (in-plane index, thickness, normal index)."""
    sine, cosine = np.sin(np.radians(angle)), np.cos(np.radians(angle))
    k0 = 2 * np.pi / WAVELENGTH
    q_sub = np.sqrt(complex(n_sub)**2 - sine**2)
    reflection = {}
    for pol in "ps":
        ratio = q_sub if pol == "s" else complex(n_sub)**2 / q_sub
        field = np.array([1.0, ratio], dtype=complex)
        for n_plane, thickness, n_normal in reversed(layers):
            if pol == "s":
                gen = np.array([[0, 1], [n_plane**2 - sine**2, 0]], complex)
            else:
                gen = np.array([[0, 1 - sine**2 / n_normal**2],
                                [n_plane**2, 0]], complex)
            field = expm(1j * k0 * thickness * gen) @ field
        load = field[1] / field[0]
        if pol == "s":
            reflection[pol] = (cosine - load) / (cosine + load)
        else:
            reflection[pol] = (load - 1 / cosine) / (load + 1 / cosine)
    return reflection["p"] / reflection["s"]


def film_rho(angle, thickness, n_film=N_FILM, n_sub=N_SUB):
    return maxwell_rho(angle, [(n_film, thickness, n_film)], n_sub)


def interfaces(angle, n_film, n_sub):
    sine, q0 = np.sin(np.radians(angle)), np.cos(np.radians(angle))
    q1 = np.sqrt(n_film**2 - sine**2)
    q2 = np.sqrt(complex(n_sub)**2 - sine**2)
    a = (n_film**2 * q0 - q1) / (n_film**2 * q0 + q1)
    b = (n_sub**2 * q1 - n_film**2 * q2) / (n_sub**2 * q1 + n_film**2 * q2)
    c = (q0 - q1) / (q0 + q1)
    g = (q1 - q2) / (q1 + q2)
    return a, b, c, g, WAVELENGTH / (2 * q1)


def coefficients(rho, a, b, c, g):
    return (b * g * (rho * a - c),
            rho * (g + a * b * c) - (b + a * c * g),
            rho * c - a)


def quadratic_roots(A, B, C):
    root = np.sqrt(complex(B * B - 4 * A * C))
    if abs(B - root) > abs(B + root):
        root = -root
    big = -(B + root) / 2
    if big == 0:
        raise ValueError("no usable phase information")
    return [C / big] if A == 0 else [C / big, big / A]


def invert(rho, angle=ANGLE, n_film=N_FILM, n_sub=N_SUB):
    a, b, c, g, period = interfaces(angle, n_film, n_sub)
    roots = quadratic_roots(*coefficients(rho, a, b, c, g))
    roots.sort(key=lambda x: abs(np.log(abs(x))) if x != 0 else np.inf)
    thickness = period * ((-np.angle(roots[0])) % (2 * np.pi)) / (2 * np.pi)
    return thickness, roots, period


def to_angles(rho):
    return np.degrees(np.arctan(abs(rho))), np.degrees(np.angle(rho)) % 360


def from_angles(psi, delta):
    return np.tan(np.radians(psi)) * np.exp(1j * np.radians(delta))


# Recovery over a whole period, and physical meaning of the rejected root.
a, b, c, g, period = interfaces(ANGLE, N_FILM, N_SUB)
rejected_moduli = []
recovery_error = 0.0
for d in np.linspace(0.5, period - 0.5, 61):
    rho = film_rho(ANGLE, d)
    found, roots, _ = invert(rho)
    recovery_error = max(recovery_error, abs(found - d))
    rejected_moduli.append(abs(roots[1]))
    complex_d = 1j * period * np.log(roots[1]) / (2 * np.pi)
    assert abs(film_rho(ANGLE, complex_d) - rho) < 1e-7 * (1 + abs(rho))
assert recovery_error < 1e-6

# The true phase factor must be among the roots for other systems too.
for n_film, n_sub, angle in [(1.4, 1.0 - 6.0j, 65.0), (2.0, 1.5 + 0j, 55.0),
                             (1.7, 0.2 - 3.5j, 75.0)]:
    aa, bb, cc, gg, pp = interfaces(angle, n_film, n_sub)
    for d in np.linspace(7.0, 0.95 * pp, 15):
        rho = film_rho(angle, d, n_film, n_sub)
        roots = quadratic_roots(*coefficients(rho, aa, bb, cc, gg))
        true_x = np.exp(-2j * np.pi * d / pp)
        # A nearby double root amplifies rounding to about its square root.
        assert min(abs(x - true_x) for x in roots) < 1e-6

# Scan for two unit-modulus roots and test the criterion Psi >= 45 degrees.
theta = np.linspace(0, 2 * np.pi, 721)


def second_root(phase, system):
    a_, b_, c_, g_, _ = interfaces(*system)
    x = np.exp(-1j * phase)
    rho_ = ((a_ + b_ * x) * (1 + c_ * g_ * x)
            / ((1 + a_ * b_ * x) * (c_ + g_ * x)))
    A_, B_, C_ = coefficients(rho_, a_, b_, c_, g_)
    return -B_ / A_ - x, rho_, abs(C_ / A_)


n_systems, ambiguous = 0, []
for n_film in (1.35, 1.7, 2.2):
    for n_sub in (1.5 + 0j, 3.9 - 0.02j, 4.5 - 2j, 2.5 - 3j,
                  1.0 - 6j, 0.2 - 3.5j, 0.6 - 2j):
        for angle in range(50, 85, 5):
            system = (float(angle), n_film, n_sub)
            other, rho_curve, modulus = second_root(theta, system)
            assert np.allclose(abs(other), modulus, rtol=1e-7, atol=1e-7)
            assert np.all(abs(other[abs(rho_curve) >= 1]) > 1)
            n_systems += 1
            change = np.where((abs(other[:-1]) - 1)
                              * (abs(other[1:]) - 1) < 0)[0]
            if len(change):
                ambiguous.append((system, change[0]))

pair = None
if ambiguous:
    system, i = ambiguous[0]
    phase = brentq(lambda t: abs(second_root(t, system)[0]) - 1,
                   theta[i], theta[i + 1])
    other = second_root(phase, system)[0]
    pp = interfaces(*system)[4]
    d1 = pp * phase / (2 * np.pi)
    d2 = pp * ((-np.angle(other)) % (2 * np.pi)) / (2 * np.pi)
    rho1 = film_rho(system[0], d1, system[1], system[2])
    rho2 = film_rho(system[0], d2, system[1], system[2])
    assert abs(rho1 - rho2) < 1e-7 * (1 + abs(rho1))
    pair = (system, d1, d2, to_angles(rho1))

# Worked inversion from angles rounded as an instrument would report them.
psi, delta = (round(v, 2) for v in to_angles(film_rho(ANGLE, D_TRUE)))
rho = from_angles(psi, delta)
A, B, C = coefficients(rho, a, b, c, g)
d_found, roots, _ = invert(rho)
x = roots[0]


def linear_shift(d_rho):
    d_x = -(1 + a * b * x) * (c + g * x) * d_rho / (2 * A * x + B)
    return (1j * period * d_x / (2 * np.pi * x)).real


one_degree = np.radians(1.0)
slope_psi = linear_shift(rho * 2 * one_degree / np.sin(2 * np.radians(psi)))
slope_delta = linear_shift(1j * rho * one_degree)
h = 1e-3
fd_psi = (invert(from_angles(psi + h, delta))[0]
          - invert(from_angles(psi - h, delta))[0]) / (2 * h)
fd_delta = (invert(from_angles(psi, delta + h))[0]
            - invert(from_angles(psi, delta - h))[0]) / (2 * h)
assert abs(fd_psi - slope_psi) < 1e-4
assert abs(fd_delta - slope_delta) < 1e-4
assert abs(d_found - D_TRUE) < 0.0055 * (abs(slope_psi)
                                        + abs(slope_delta)) + 1e-4
noise_psi, noise_delta = 0.02, 0.10
noise_d = np.hypot(slope_psi * noise_psi, slope_delta * noise_delta)

# A second angle distinguishes thicknesses that agree at the first one.
second_angle = 60.0
assert abs(film_rho(ANGLE, D_TRUE + period) - film_rho(ANGLE, D_TRUE)) < 1e-9
first_order = to_angles(film_rho(second_angle, D_TRUE))
next_order = to_angles(film_rho(second_angle, D_TRUE + period))
assert max(abs(u - v) for u, v in zip(first_order, next_order)) > 1.0

# Neglected effects enter the Maxwell model one at a time; the ideal model
# inverts the data. The rough layer is a Bruggeman mixture of film and void.
# The hotter wafer changes only the substrate index; the film is held fixed.
oxide_d, oxide_n = 1.5, 1.46
rough_d = 3.0
absorption = 0.001
index_error = 0.01
birefringence = 0.005
angle_error = 0.05
temperature_rise, index_slope = 100.0, 3e-4
eps = N_FILM**2
rough_n = np.sqrt(((eps + 1) + np.sqrt((eps + 1)**2 + 32 * eps)) / 8)
film = (N_FILM, D_TRUE, N_FILM)
lossy = N_FILM - 1j * absorption
wrong = N_FILM + index_error
effects = [
    (f"oxide {oxide_d} nm, n={oxide_n}", maxwell_rho(
        ANGLE, [film, (oxide_n, oxide_d, oxide_n)], N_SUB)),
    (f"roughness {rough_d} nm, half dense", maxwell_rho(
        ANGLE, [(rough_n, rough_d, rough_n),
                (N_FILM, D_TRUE - rough_d / 2, N_FILM)], N_SUB)),
    (f"film absorption k={absorption}", film_rho(ANGLE, D_TRUE, lossy)),
    (f"film index higher by {index_error}", film_rho(ANGLE, D_TRUE, wrong)),
    (f"normal index higher by {birefringence}", maxwell_rho(
        ANGLE, [(N_FILM, D_TRUE, N_FILM + birefringence)], N_SUB)),
    (f"angle higher by {angle_error} deg",
     film_rho(ANGLE + angle_error, D_TRUE)),
    (f"wafer hotter by {temperature_rise:.0f} K", film_rho(
        ANGLE, D_TRUE, N_FILM, N_SUB + temperature_rise * index_slope)),
]
electron_density = 1e17
omega = 2 * np.pi * const.c / (WAVELENGTH * 1e-9)
plasma_deficit = (electron_density * const.e**2
                  / (2 * const.epsilon_0 * const.m_e * omega**2))


def show(z, digits=5):
    return f"{z.real:.{digits}f} {z.imag:+.{digits}f}i"


print(f"wavelength = {WAVELENGTH} nm; angle = {ANGLE} deg")
print(f"film index = {N_FILM}; substrate index = {show(N_SUB, 2)}")
print(f"true thickness = {D_TRUE} nm; thickness period = {period:.3f} nm")
print(f"ambient/film a (p) = {a:.5f}; c (s) = {c:.5f}")
print(f"film/substrate b (p) = {show(b)}")
print(f"film/substrate g (s) = {show(g)}")
print(f"rounded Psi = {psi:.2f} deg; Delta = {delta:.2f} deg")
print(f"rho = {show(rho)}; |rho| = {abs(rho):.5f}")
print(f"A = {show(A)}")
print(f"B = {show(B)}")
print(f"C = {show(C)}")
for name, value in zip(("selected", "rejected"), roots):
    print(f"{name} X = {show(value)}; modulus = {abs(value):.5f}")
print(f"selected phase -arg X = {np.degrees(-np.angle(x)) % 360:.3f} deg")
print(f"recovered thickness = {d_found:.3f} nm = {d_found * 10:.2f} angstrom")
print(f"next thickness order = {d_found + period:.3f} nm")
print(f"largest recovery error over period = {recovery_error:.1e} nm")
print(f"rejected modulus over period = {min(rejected_moduli):.3f}"
      f" to {max(rejected_moduli):.3f}")
print(f"thickness slope with Psi = {slope_psi:.4f} nm/deg")
print(f"thickness slope with Delta = {slope_delta:.4f} nm/deg")
print(f"assumed noise: Psi {noise_psi} deg, Delta {noise_delta} deg")
print(f"thickness noise = {noise_d:.3f} nm")
print(f"second angle = {second_angle} deg")
print(f"first order there: Psi {first_order[0]:.2f},"
      f" Delta {first_order[1]:.2f} deg")
print(f"next order there: Psi {next_order[0]:.2f},"
      f" Delta {next_order[1]:.2f} deg")
print(f"systems scanned = {n_systems}; with two unit roots = {len(ambiguous)}")
if pair:
    system, d1, d2, angles = pair
    print(f"ambiguous case: angle {system[0]} deg, film index {system[1]}")
    print(f"its substrate index = {show(system[2], 2)}")
    print(f"its thicknesses = {d1:.3f} and {d2:.3f} nm")
    print(f"its Psi = {angles[0]:.3f} deg; Delta = {angles[1]:.3f} deg")
print(f"rough layer index = {rough_n:.4f}")
print(f"wafer index slope = {index_slope:.1e} per K")
print("neglected effect: thickness bias; selected modulus")
for name, value in effects:
    biased_d, biased_roots, _ = invert(value)
    print(f"{name}: {biased_d - D_TRUE:+.3f} nm; {abs(biased_roots[0]):.5f}")
print(f"electron density = {electron_density:.1e} m^-3")
print(f"plasma index deficit = {plasma_deficit:.2e}")
print("OK")
```

Running it gives:

```
wavelength = 632.8 nm; angle = 70.0 deg
film index = 1.4; substrate index = 3.90 -0.02i
true thickness = 120.0 nm; thickness period = 304.883 nm
ambient/film a (p) = -0.21510; c (s) = -0.50425
film/substrate b (p) = 0.36055 -0.00209i
film/substrate g (s) = -0.56965 +0.00184i
rounded Psi = 48.92 deg; Delta = 89.41 deg
rho = 0.01181 +1.14707i; |rho| = 1.14713
A = -0.10258 +0.05161i
B = -0.30688 -0.60666i
C = 0.20914 -0.57840i
selected X = -0.78468 -0.61977i; modulus = 0.99992
rejected X = 0.77151 -5.30066i; modulus = 5.35652
selected phase -arg X = 141.697 deg
recovered thickness = 120.003 nm = 1200.03 angstrom
next thickness order = 424.886 nm
largest recovery error over period = 8.5e-14 nm
rejected modulus over period = 2.774 to 8.733
thickness slope with Psi = 1.2388 nm/deg
thickness slope with Delta = 0.2105 nm/deg
assumed noise: Psi 0.02 deg, Delta 0.1 deg
thickness noise = 0.033 nm
second angle = 60.0 deg
first order there: Psi 50.40, Delta 128.98 deg
next order there: Psi 61.37, Delta 160.37 deg
systems scanned = 147; with two unit roots = 0
rough layer index = 1.1945
wafer index slope = 3.0e-04 per K
neglected effect: thickness bias; selected modulus
oxide 1.5 nm, n=1.46: +1.474 nm; 0.99902
roughness 3.0 nm, half dense: -0.093 nm; 1.00044
film absorption k=0.001: -0.088 nm; 0.99727
film index higher by 0.01: +1.331 nm; 0.98240
normal index higher by 0.005: +0.108 nm; 0.99519
angle higher by 0.05 deg: -0.059 nm; 0.99737
wafer hotter by 100 K: +0.081 nm; 1.00458
electron density = 1.0e+17 m^-3
plasma index deficit = 1.80e-11
OK
```
